# The electron's g = 2 Zeeman term without relativity: verification in Python

```python
"""Spin Zeeman term with g = 2 from a Galilean first-order wave equation.

Result under test, for an electron of charge -1 and mass 1 with hbar = 1:
    (E - V) phi = sigma.pi chi,   sigma.pi phi = 2 chi,   pi = p + A
is equivalent to E phi = [pi^2/2 + V + sigma.B/2] phi, B = curl A.
With S = sigma/2 and Bohr magneton 1/2 the spin term is g mu_B B.S, g = 2.
phi, chi: two-component functions; V: potential energy; A: vector potential.
"""
import itertools
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.special import eval_hermite, factorial, roots_hermite

# ---- Symbolic tests in three dimensions with arbitrary functions ----
x, y, z, t = sp.symbols("x y z t", real=True)
r = (x, y, z)
pauli = [sp.Matrix([[0, 1], [1, 0]]),
         sp.Matrix([[0, -sp.I], [sp.I, 0]]),
         sp.Matrix([[1, 0], [0, -1]])]
A = [sp.Function("A" + str(i))(x, y, z, t) for i in range(3)]
V = sp.Function("V")(x, y, z, t)
phi = sp.Matrix([sp.Function("f" + str(i))(x, y, z, t) for i in range(2)])
chi = sp.Matrix([sp.Function("h" + str(i))(x, y, z, t) for i in range(2)])
B = [sp.diff(A[2], y) - sp.diff(A[1], z),
     sp.diff(A[0], z) - sp.diff(A[2], x),
     sp.diff(A[1], x) - sp.diff(A[0], y)]


def pi_component(i, spinor):
    return -sp.I * spinor.diff(r[i]) + A[i] * spinor


def sigma_dot(vector):
    return sum((pauli[i] * vector[i] for i in range(3)), sp.zeros(2, 2))


def sigma_pi(spinor):
    return sum((pauli[i] * pi_component(i, spinor) for i in range(3)),
               sp.zeros(2, 1))


def vanishes(matrix):
    return all(sp.simplify(sp.expand(entry)) == 0 for entry in matrix)


pi_squared = sum((pi_component(i, pi_component(i, phi)) for i in range(3)),
                 sp.zeros(2, 1))
assert vanishes(sigma_pi(sigma_pi(phi)) - pi_squared - sigma_dot(B) * phi)

# Boost: time derivative at fixed moving position is d/dt + v.grad.
# kappa is the strength of an additional, non-minimal spin coupling.
v = sp.symbols("v1 v2 v3", real=True)
kappa = sp.symbols("kappa", real=True)
v_squared = sum(c**2 for c in v)
boost_exponent = -sp.I * (sum(v[i] * r[i] for i in range(3))
                          - v_squared * t / 2)
phase = sp.exp(boost_exponent)
sigma_v = sigma_dot(v)


def upper_residual(f, h, potential, velocity):
    time_derivative = f.diff(t)
    for i in range(3):
        time_derivative += velocity[i] * f.diff(r[i])
    return (sp.I * time_derivative - potential * f
            - kappa * sigma_dot(B) * f - sigma_pi(h))


def lower_residual(f, h):
    return sigma_pi(f) - 2 * h


phi_boosted = phase * phi
chi_boosted = phase * (chi - sigma_v * phi / 2)
V_boosted = V + sum(v[i] * A[i] for i in range(3))
upper_old = upper_residual(phi, chi, V, (0, 0, 0))
lower_old = lower_residual(phi, chi)
upper_new = upper_residual(phi_boosted, chi_boosted, V_boosted, v)
lower_new = lower_residual(phi_boosted, chi_boosted)
inverse_phase = sp.exp(-boost_exponent)
assert vanishes(inverse_phase * lower_new - lower_old)
assert vanishes(inverse_phase * upper_new
                - (upper_old - sigma_v * lower_old / 2))

# ---- Linearization in a randomly chosen matrix representation ----
rng = np.random.default_rng(7)
s = [np.array(m.tolist(), dtype=complex) for m in pauli]


def random_invertible():
    noise = rng.normal(size=(4, 4)) + 1j * rng.normal(size=(4, 4))
    return np.eye(4) + 0.2 * noise


T, B5 = random_invertible(), random_invertible()
T_inv, B5_inv = np.linalg.inv(T), np.linalg.inv(B5)
gamma = [1j * np.kron(s[0], s[i]) for i in range(3)]
gamma.append(1j * np.kron(s[2], np.eye(2)))
gamma = [T @ g @ T_inv for g in gamma]
B4, B4p, B5p = B5 @ gamma[3], gamma[3] @ B5_inv, -B5_inv
coef_E, coef_1 = (B5 - 1j * B4) / 2, -(B5 + 1j * B4)
coef_Ep, coef_1p = (B5p - 1j * B4p) / 2, -(B5p + 1j * B4p)
for _ in range(5):
    energy, p = rng.normal(), rng.normal(size=3)
    gamma_p = sum(p[i] * gamma[i] for i in range(3))
    theta = coef_E * energy + B5 @ gamma_p + coef_1
    theta_partner = coef_Ep * energy + gamma_p @ B5_inv + coef_1p
    target = (2 * energy - p @ p) * np.eye(4)
    assert np.allclose(theta_partner @ theta, target, atol=1e-9)
    P_minus = (np.eye(4) - 1j * gamma[3]) / 2
    P_plus = np.eye(4) - P_minus
    projected = B5 @ (energy * P_minus + gamma_p - 2 * P_plus)
    assert np.allclose(theta, projected, atol=1e-9)

products = []
for size in range(5):
    for subset in itertools.combinations(range(4), size):
        product = np.eye(4, dtype=complex)
        for index in subset:
            product = product @ gamma[index]
        products.append(product.ravel())
independent_products = np.linalg.matrix_rank(np.array(products), tol=1e-8)
assert independent_products == 16
rank_minus = np.linalg.matrix_rank(P_minus, tol=1e-8)
assert rank_minus == 2

Sigma = [1j * gamma[(k + 1) % 3] @ gamma[(k + 2) % 3] for k in range(3)]
for k in range(3):
    assert np.allclose(Sigma[k] @ P_minus, P_minus @ Sigma[k], atol=1e-9)
    for l in range(3):
        commutator = (Sigma[k] @ gamma[l] - gamma[l] @ Sigma[k]) / 2
        rotated = sum(1j * int(sp.LeviCivita(k, l, m)) * gamma[m]
                      for m in range(3))
        assert np.allclose(commutator, rotated, atol=1e-9)
assert np.allclose(Sigma[0] @ Sigma[1] @ Sigma[2], 1j * np.eye(4), atol=1e-9)


# ---- Planar trap; length unit: trap length, energy unit: hbar omega_0 ----
def planar_operators(n_small, vector_potential):
    """Operators from a small oscillator basis into a larger one.

    Four extra functions per direction hold the exact image of the small
    basis under p and under polynomials in x or y up to third degree.
    """
    n_big = n_small + 4
    lower = np.diag(np.sqrt(np.arange(1, n_big)), 1)
    x1 = (lower + lower.T) / np.sqrt(2)
    p1 = -1j * (lower - lower.T) / np.sqrt(2)
    one = np.eye(n_big)
    X, Y = np.kron(x1, one), np.kron(one, x1)
    PX, PY = np.kron(p1, one), np.kron(one, p1)
    keep = [i * n_big + j for i in range(n_small) for j in range(n_small)]
    ax, ay = vector_potential(X, Y)
    Xs, Ys = X[:, keep], Y[:, keep]
    trap = (Xs.T @ Xs + Ys.T @ Ys) / 2
    return (PX + ax)[:, keep], (PY + ay)[:, keep], trap


def linear_equation_levels(pi_x, pi_y, trap, spin):
    """Finite eigenvalues of the two-line equation; no Zeeman term put in.

    For motion in the plane, phi of spin +1 or -1 couples to one chi only.
    """
    D = pi_x + 1j * spin * pi_y
    n_chi, n_phi = D.shape
    K = np.block([[trap, D.conj().T], [D, -2 * np.eye(n_chi)]])
    M = np.diag(np.r_[np.ones(n_phi), np.zeros(n_chi)])
    inverse_energy = np.linalg.eigvals(np.linalg.solve(K, M))
    finite = inverse_energy[np.abs(inverse_energy) > 1e-6]
    assert len(finite) == n_phi
    assert np.max(np.abs(finite.imag)) < 1e-9
    return np.sort(1 / finite.real)


trap_length, magnetic_length = 50.0, 100.0  # angstrom
b = (trap_length / magnetic_length)**2      # omega_c / omega_0
n_basis = 10
symmetric = planar_operators(n_basis, lambda X, Y: (-b * Y / 2, b * X / 2))
landau = planar_operators(n_basis, lambda X, Y: (0 * X, b * X))
levels, gauge_change = {}, 0.0
Omega = np.sqrt(1 + b**2 / 4)
for spin in (-1, 1):
    levels[spin] = linear_equation_levels(*symmetric, spin)[:3]
    other = linear_equation_levels(*landau, spin)[:3]
    gauge_change = max(gauge_change, np.max(np.abs(other - levels[spin])))
    formula = [(abs(m) + 1) * Omega + m * b / 2 + spin * b / 2
               for m in (0, -1, 1)]
    assert np.allclose(levels[spin], formula, atol=1e-7)
assert gauge_change < 1e-6

# ---- Non-uniform field B = b (1 + k x^2): the local field must appear ----
k = 0.3
pi_x, pi_y, trap = planar_operators(
    n_basis, lambda X, Y: (0 * X, b * (X + k * X @ X @ X / 3)))
nodes, weights = roots_hermite(40)
functions = np.array([eval_hermite(n, nodes)
                      / np.sqrt(2.0**n * factorial(n) * np.sqrt(np.pi))
                      for n in range(n_basis)])
field_1d = (functions * weights * b * (1 + k * nodes**2)) @ functions.T
field = np.kron(field_1d, np.eye(n_basis))
kinetic = (pi_x.conj().T @ pi_x + pi_y.conj().T @ pi_y) / 2
nonuniform_error = 0.0
for spin in (-1, 1):
    from_linear = linear_equation_levels(pi_x, pi_y, trap, spin)
    from_pauli = np.linalg.eigvalsh(kinetic + trap + spin * field / 2)
    nonuniform_error = max(nonuniform_error,
                           np.max(np.abs(from_linear - from_pauli)))
assert nonuniform_error < 1e-7

# ---- Conversion to eV and reading of g ----
hbar2_over_m = const.hbar**2 / const.m_e / const.e * 1e20
E_trap = hbar2_over_m / trap_length**2
E_cyclotron = hbar2_over_m / magnetic_length**2
tesla = const.hbar / (const.e * (magnetic_length * 1e-10)**2)
mu_B_field = const.physical_constants["Bohr magneton in eV/T"][0] * tesla
spin_split = (levels[1][0] - levels[-1][0]) * E_trap
orbital_split = (levels[-1][2] - levels[-1][1]) * E_trap
g_spin = spin_split / mu_B_field
g_orbital = orbital_split / (2 * mu_B_field)
coincidence = abs(levels[-1][2] - levels[1][1]) * E_trap
assert abs(g_spin - 2) < 1e-6 and abs(g_orbital - 1) < 1e-6
assert coincidence < 1e-9

print(f"trap length                        {trap_length:.1f} angstrom")
print(f"magnetic length                    {magnetic_length:.1f} angstrom")
print(f"field strength                     {tesla:.4f} T")
print(f"hbar^2/m                           {hbar2_over_m:.6f} eV angstrom^2")
print(f"trap quantum hbar omega_0          {E_trap:.9f} eV")
print(f"cyclotron quantum hbar omega_c     {E_cyclotron:.9f} eV")
print(f"ratio omega_c/omega_0              {b:.4f} (no unit)")
print(f"combined quantum hbar Omega        {Omega * E_trap:.9f} eV")
print(f"Bohr magneton times field          {mu_B_field:.9f} eV")
print("Levels from the linear equation:")
for spin, name in ((-1, "down"), (1, "up")):
    for m, level in zip((0, -1, 1), levels[spin]):
        print(f"  spin {name:4s} m = {m:2d}                 "
              f"{level * E_trap:.9f} eV")
print(f"spin splitting at m = 0            {spin_split:.9f} eV")
print(f"orbital splitting m = -1 to +1     {orbital_split:.9f} eV")
print(f"spin g factor                      {g_spin:.6f} (no unit)")
print(f"orbital g factor                   {g_orbital:.6f} (no unit)")
print(f"ratio spin g / orbital g           {g_spin / g_orbital:.6f} (no unit)")
print(f"gap (down,m=+1) to (up,m=-1)       {coincidence:.1e} eV")
print(f"largest level change with gauge    {gauge_change * E_trap:.1e} eV")
print(f"non-uniform field, largest error   {nonuniform_error * E_trap:.1e} eV")
print(f"non-uniform field coefficient k    {k:.2f} per trap length squared")
print(f"basis functions per direction      {n_basis} (count)")
print(f"independent Clifford products      {independent_products} (count)")
print(f"rank of the projector P_minus      {rank_minus} (count)")
print("PASS")
```

Printed output:

```
trap length                        50.0 angstrom
magnetic length                    100.0 angstrom
field strength                     6.5821 T
hbar^2/m                           7.619964 eV angstrom^2
trap quantum hbar omega_0          0.003047986 eV
cyclotron quantum hbar omega_c     0.000761996 eV
ratio omega_c/omega_0              0.2500 (no unit)
combined quantum hbar Omega        0.003071706 eV
Bohr magneton times field          0.000380998 eV
Levels from the linear equation:
  spin down m =  0                 0.002690708 eV
  spin down m = -1                 0.005381415 eV
  spin down m =  1                 0.006143412 eV
  spin up   m =  0                 0.003452704 eV
  spin up   m = -1                 0.006143412 eV
  spin up   m =  1                 0.006905408 eV
spin splitting at m = 0            0.000761996 eV
orbital splitting m = -1 to +1     0.000761996 eV
spin g factor                      2.000000 (no unit)
orbital g factor                   1.000000 (no unit)
ratio spin g / orbital g           2.000000 (no unit)
gap (down,m=+1) to (up,m=-1)       6.8e-18 eV
largest level change with gauge    3.0e-17 eV
non-uniform field, largest error   1.2e-15 eV
non-uniform field coefficient k    0.30 per trap length squared
basis functions per direction      10 (count)
independent Clifford products      16 (count)
rank of the projector P_minus      2 (count)
PASS
```
